\section{One orbital}

Take a single orbital whose self-energy has poles at $\pm a_k$, all $a_k>0$, with equal weights $v_k^2$ on the two sides, and put the chemical potential at zero. Atomic units are used in the algebra. The hole ($<$) and particle ($>$) parts are
\begin{equation}
\Sigma^<(\omega)=\sum_k\frac{v_k^2}{\omega+a_k},\qquad \Sigma^>(\omega)=\sum_k\frac{v_k^2}{\omega-a_k}.
\end{equation}
For $|\omega|>\max a_k$ the geometric series gives $\Sigma^>=\sum_n T^{(n)}/\omega^{n+1}$ with moments $T^{(n)}=\sum_k v_k^2a_k^n$. A single pole $t/(\omega-\theta)$ has moments $t\theta^n$, so it matches the first two if $t=T^{(0)}$ and $\theta=T^{(1)}/T^{(0)}$. The new pole is a weighted mean of the $a_k$, so it lies among them. The next moment is short by $T^{(2)}-T^{(1)2}/T^{(0)}$, which is $T^{(0)}$ times the variance of the $a_k$ and so is not negative. At $\omega=0$ the Cauchy--Schwarz inequality $(\sum v_k^2)^2\le(\sum v_k^2a_k)(\sum v_k^2/a_k)$ reads $t/\theta\le\sum v_k^2/a_k$, so $|\Sigma^>(0)|$ is underestimated.

The same fit applied to $\Sigma^<+\Sigma^>$ as a whole finds a total first moment of zero and puts its pole at $\omega=0$, in the middle of a gap where the true function is regular. A fit with more poles inherits the symmetry $\omega\to-\omega$, because the fit is unique (Section 4), so an odd number of poles includes zero; for a model with gap $(-1,1)$ the three-pole joint fit gives $\min|\theta|=0.000000$. A joint fit can thus put poles into the gap, which compressing the two sectors separately rules out (Section 5). The setting treated here is the number $b$ of blocks of poles kept per sector, equivalently the highest conserved moment $2b-1$; the fit above is $b=1$.

\section{Why a compression is needed}

Consider a closed shell with $N$ real orthonormal spatial orbitals, $n_{\rm occ}$ electron pairs and Fock matrix $F$. A sector with $K$ poles is written
\begin{equation}
\Sigma(\omega)=V(\omega-E)^{-1}V^T,\qquad T^{(n)}=VE^nV^T,
\end{equation}
with $E$ the diagonal matrix of pole energies $\epsilon_k$ and $V$ the $N\times K$ matrix of couplings $v_k$. Let $V,E$ collect both sectors for the moment and define the upfolded matrix $H=\begin{pmatrix}F&V\\V^T&E\end{pmatrix}$. The first block column $(X,Y)$ of $(\omega-H)^{-1}$ obeys $(\omega-F)X-VY=1$ and $(\omega-E)Y-V^TX=0$. The second equation gives $Y=(\omega-E)^{-1}V^TX$, and the first becomes $(\omega-F-\Sigma)X=1$. So $X$ is the Dyson solution $G$, and diagonalizing $H$ gives
\begin{equation}
G(\omega)=\sum_l\frac{\phi_l\phi_l^T}{\omega-w_l},
\end{equation}
with $w_l$ the eigenvalues and $\phi_l$ the first $N$ components of the eigenvectors. The same elimination is a congruence taking $H-\mu$ to the blocks $F+\Sigma(\mu)-\mu$ and $E-\mu$. A congruence preserves the number of negative eigenvalues, so for $\mu$ between the sectors $n_{\rm occ}+K^<$ poles of $G$ lie below $\mu$, provided $F+\Sigma(\mu)-\mu$ has $n_{\rm occ}$ negative eigenvalues.

The input is the second-order self-energy of $G$. With $i,j$ running over the $o$ occupied and $a,b$ over the $v$ empty poles of $G$, and $(pi|ja)=\sum_{qrs}(pq|rs)\phi_{qi}\phi_{rj}\phi_{sa}$,
\begin{equation}
\Sigma^<_{pq}(\omega)=\sum_{ija}\frac{(pi|ja)\,[\,2(qi|ja)-(qj|ia)\,]}{\omega-(w_i+w_j-w_a)},
\label{se}
\end{equation}
where the 2 is the spin sum of the direct term; $\Sigma^>$ follows by exchanging occupied and empty labels. To reach the form $VV^T$, write $x_{ij}=(pi|ja)$, $y_{ij}=(qi|ja)$ and try the coupling $\alpha x_{ij}+\beta x_{ji}$. The denominator is symmetric in $i,j$, so the labels may be swapped under the sum, and the product of couplings becomes $(\alpha^2+\beta^2)x_{ij}y_{ij}+2\alpha\beta\,x_{ij}y_{ji}$. Matching needs $\alpha^2+\beta^2=2$ and $2\alpha\beta=-1$, that is $(\alpha+\beta)^2=1$ and $(\alpha-\beta)^2=3$, solved by $\alpha,\beta=(1\pm\sqrt3)/2$.

There are $o^2v+v^2o$ poles, and each enlarges $H$ by one, so the next $G$ has $N+o^2v+v^2o$ poles. Pole counts of $G$ here are counts of eigenvalues of $H$, including any whose eigenvectors have no orbital component. Without compression the dimension grows in each cycle as the cube of the previous one, up to a prefactor.

\section{The recurrence}

For one sector, factor the $K\times N$ matrix $V^T=Q_1C_0$ with $Q_1^TQ_1=1$, and for $j=1,2,\dots$ set
\begin{equation}
M_j=Q_j^TEQ_j,\qquad Q_{j+1}C_j=EQ_j-Q_jM_j-Q_{j-1}C_{j-1}^T,
\label{rec}
\end{equation}
with the last term absent for $j=1$ and $Q_{j+1}^TQ_{j+1}=1$. The right side is $EQ_j$ with its projections on all earlier blocks removed. By induction, the projection on $Q_{j-1}$ is $(EQ_{j-1})^TQ_j=C_{j-1}^T$, using (\ref{rec}) one step earlier, and that on $Q_k$ with $k<j-1$ is $(EQ_k)^TQ_j=0$, because $EQ_k$ lies in the span of blocks up to $k+1<j$. The blocks are therefore mutually orthogonal, and with $Q=[Q_1,\dots,Q_b]$ the matrix $J=Q^TEQ$ is block tridiagonal, with $M_j$ on the diagonal, $C_j$ below and $C_j^T$ above. In floating point the residual is projected once more against all earlier blocks.

Let $e_j$ select block $j$, so that $Qe_j=Q_j$. Diagonalize $J=U\theta U^T$. The compressed sector has poles $\theta$ and couplings $\tilde V=C_0^Te_1^TU$, so
\begin{equation}
\tilde\Sigma(\omega)=C_0^Te_1^T(\omega-J)^{-1}e_1C_0,\qquad\tilde T^{(n)}=C_0^Te_1^TJ^ne_1C_0 .
\label{comp}
\end{equation}
Each factorization $R=Q_{j+1}C_j$ is done by a singular value decomposition $R=U_RsW^T$. At full rank the choice $Q_{j+1}=U_RW^T$, $C_j=WsW^T=(R^TR)^{1/2}$ is unique and makes $C_j$ symmetric. If some singular values vanish those columns are dropped and the block is smaller. The upfolded dimension is thus at most $N(1+2b)$, and equals it when all blocks have full rank. If a residual vanishes entirely, the span of $Q$ is invariant under $E$ and contains $V^T$, so $(\omega-E)^{-1}Q=Q(\omega-J)^{-1}$ and $\tilde\Sigma=\Sigma$. In a test with $N=4$, $K=10$, $b=4$ the recurrence stops at the 10 original poles.

\section{What is conserved}

The $b$ equations (\ref{rec}) together read $EQ=QJ+Q_{b+1}C_be_b^T$. Each multiplication by $J$ reaches one block further, so $J^ne_1$ has nonzero blocks up to $n+1$, and for $n<b$ block $n+1$ is $C_n\cdots C_1$. Suppose $E^{n-1}Q_1=QJ^{n-1}e_1$. Then
\begin{equation}
E^nQ_1=QJ^ne_1+Q_{b+1}C_b\,e_b^TJ^{n-1}e_1 .
\end{equation}
The last term vanishes for $n<b$, which carries the induction up to $n=b-1$, and for $n=b$ it equals $Q_{b+1}C_b\cdots C_1$. Now write $T^{(k+l)}=C_0^T(E^kQ_1)^T(E^lQ_1)C_0$. For $k\le b-1$ and $l\le b$ the extra term drops out because $Q^TQ_{b+1}=0$, and $Q^TQ=1$ leaves $C_0^Te_1^TJ^{k+l}e_1C_0$. For $k=l=b$ the cross terms vanish for the same reason and the square of the extra term remains. Hence
\begin{align}
T^{(n)}&=\tilde T^{(n)},\qquad n=0,\dots,2b-1,\\
T^{(2b)}-\tilde T^{(2b)}&=\Delta=P^TP\succeq0,\qquad P=C_b\cdots C_1C_0 .
\end{align}
Each step of the recurrence secures two moments because it is used on both sides of the product. In the large-$\omega$ series the first $2b$ terms cancel, so $\Sigma-\tilde\Sigma=\Delta/\omega^{2b+1}+O(\omega^{-2b-2})$ outside the spectrum. On the imaginary axis a random model gives decay exponents 2.9992 for $b=1$ and 4.9988 for $b=2$, against 3 and 5.

The result depends on the moments alone. The matrix $\mathcal K=[V^T,EV^T,\dots,E^{b-1}V^T]$ has the same span as $Q$, by (\ref{rec}). The blocks of $S=\mathcal K^T\mathcal K$ and $\mathcal H=\mathcal K^TE\mathcal K$ are $T^{(i+j)}$ and $T^{(i+j+1)}$ with $i,j=0,\dots,b-1$. Diagonalizing $E$ in this span is the problem $\mathcal Hc=\theta Sc$ with $c^TSc=1$, and the coupling of the normalized vector $\mathcal Kc$ is $V\mathcal Kc=[T^{(0)},\dots,T^{(b-1)}]c$. If $S$ is nonsingular the fit is unique: any set of $Nb$ real poles with real couplings and the same $2b$ moments has a square invertible $\mathcal K$, so this eigenproblem returns its own poles and couplings, and the eigenproblem is fixed by the moments. For $b=1$ the substitution $c=T^{(0)-1/2}u$ shows that the poles are the eigenvalues of $T^{(0)-1/2}T^{(1)}T^{(0)-1/2}$, the matrix form of $T^{(1)}/T^{(0)}$. The two moments can be summed directly from the integrals, so the pole list need not be stored.

\section{Position of the poles and sign of the error}

For a unit eigenvector $u$ of $J$, the vector $y=Qu$ has unit length and $\theta=y^TEy=\sum_k\epsilon_ky_k^2$ is a weighted mean of the original poles of the sector. The compressed poles lie within the range of that sector, and the gap between the sectors stays free of poles. The residues $\tilde v\tilde v^T$ are positive semidefinite and $H$ stays real symmetric, so $G$ keeps real poles with non-negative weights.

Take real $\omega$ below all particle poles, so that $\mathcal A=E-\omega\succ0$ and $Q^T\mathcal AQ=J-\omega$. The matrix
\begin{equation}
\Pi_b=\mathcal A^{1/2}Q\,(Q^T\mathcal AQ)^{-1}Q^T\mathcal A^{1/2}
\end{equation}
is symmetric and satisfies $\Pi_b^2=\Pi_b$, so it is the orthogonal projector on the span of $\mathcal A^{1/2}Q$. These spans are nested in $b$, so $0\preceq\Pi_b\preceq\Pi_{b+1}\preceq1$. Multiply by $V\mathcal A^{-1/2}$ on the left and its transpose on the right. Since $Q^TV^T=e_1C_0$, the term with $\Pi_b$ is $C_0^Te_1^T(J-\omega)^{-1}e_1C_0=-\tilde\Sigma^>_b$ by (\ref{comp}), and the term with 1 is $-\Sigma^>$. For holes the argument holds with $\mathcal A=\omega-E$ and $\omega$ above all hole poles, without the sign change. In the gap,
\begin{equation}
\Sigma^>\preceq\tilde\Sigma^>_{b+1}\preceq\tilde\Sigma^>_b\preceq0\preceq\tilde\Sigma^<_b\preceq\tilde\Sigma^<_{b+1}\preceq\Sigma^< .
\label{order}
\end{equation}
The two errors have opposite signs, so (\ref{order}) does not bound their sum, and it says nothing for $\omega$ inside the pole range of the sector in question. With the Hartree--Fock $G$ (orbital energies $\varepsilon_p$),
\begin{equation}
\sum_i\Sigma^>_{ii}(\varepsilon_i)=\sum_{ijab}\frac{(ia|bj)[2(ia|bj)-(ib|aj)]}{\varepsilon_i+\varepsilon_j-\varepsilon_a-\varepsilon_b}=E_{\rm MP2}.
\end{equation}
Every $\varepsilon_i$ lies below the particle poles, so the compressed $|E_{\rm MP2}|$ cannot decrease with $b$ and cannot exceed the uncompressed value.

\section{What the Green's function inherits}

Expand $G=\sum_nG^{(n)}/\omega^{n+1}$ with $G^{(n)}=\sum_lw_l^n\phi_l\phi_l^T$ over all poles, and let $T^{(m)}$ now be the sum of hole and particle moments. The power $\omega^0$ of $(\omega-F-\Sigma)G=1$ gives $G^{(0)}=1$, and the power $\omega^{-(n+1)}$ gives
\begin{equation}
G^{(n+1)}=FG^{(n)}+\sum_{m=0}^{n-1}T^{(m)}G^{(n-1-m)} .
\end{equation}
$G^{(n+1)}$ involves $T^{(m)}$ up to $m=n-1$. At fixed $F$ the moments of $G$ are therefore conserved through order $2b+1$, and $G^{(2b+2)}$ differs through the term $T^{(2b)}G^{(0)}$ by $\Delta^<+\Delta^>$.

These are sums over all poles of $G$. The density matrix $D=2\sum_{l\,\rm occ}\phi_l\phi_l^T$ and the electron number $N_e={\rm Tr}\,D$ are sums over the occupied poles, which the recursion does not fix, and the example shows that they change. The electron number is restored by a rigid shift $E\to E-\lambda$ of all compressed poles, filling the lowest $m=n_{\rm occ}+Nb$ eigenstates of $H(\lambda)=H-\lambda P_{\rm aux}$, where $P_{\rm aux}$ projects on the pole block. The sum of these eigenvalues is $s(\lambda)=\min_\Gamma{\rm Tr}\,\Gamma(H-\lambda P_{\rm aux})$ over projectors $\Gamma$ of rank $m$. A minimum of linear functions is concave, so $s'$ does not increase. Where level $m$ is separated from level $m+1$, the Hellmann--Feynman theorem gives $s'=-{\rm Tr}\,\Gamma P_{\rm aux}=-(m-N_e/2)$, so $N_e=2(m+s')$ does not increase with $\lambda$. For $\lambda\to-\infty$ the $N\le m$ orbital states are lowest and $N_e\to2N$; for $\lambda\to+\infty$ the $2Nb\ge m$ pole states are lowest and $N_e\to0$. The value $2n_{\rm occ}$ is bracketed, and a root exists unless levels $m$ and $m+1$ cross and $N_e$ jumps over it. The shift has a price: $\tilde V(\theta-\lambda)\tilde V^T=T^{(1)}-\lambda T^{(0)}$, so the self-energy that enters the Dyson equation keeps $T^{(0)}$, and keeps the higher moments about a displaced origin.

\section{Cycle and energy}

One cycle maps the blocks $\{C_0,M_j,C_j\}$ of both sectors onto new blocks. The compressed poles are formed; $\lambda$ and $F_{pq}=h_{pq}+\sum_{rs}D_{rs}[(pq|rs)-\tfrac12(pr|qs)]$ are iterated to consistency; the poles of (\ref{se}) are built from the resulting $G$; the recurrence is run. At full rank $o=n_{\rm occ}+Nb$ and $v=N-n_{\rm occ}+Nb$ in each cycle. The blocks form a vector of fixed length in a unique gauge, so successive vectors can be combined by Pulay mixing. A combination keeps $M_j$ symmetric, hence real poles and non-negative weights, though an extrapolated iterate need not respect the pole ranges. The fixed point solves the compressed, shifted problem, which differs from self-consistent second-order theory with the full $\Sigma[G]$.

The equation of motion gives the occupied first moment of $G$, traced over both spins, as the one-electron energy plus twice the interaction energy. Adding the one-electron energy and halving cancels the spin factor 2 and gives the Galitskii--Migdal energy $E=E_{\rm nuc}+\oint\frac{d\omega}{2\pi i}{\rm Tr}[(h+\omega)G]$, with a counterclockwise contour around everything below $\mu$. Insert $\omega G=1+FG+\Sigma G$. The constant integrates to zero and $\oint G\,d\omega/2\pi i=D/2$, which gives $E_{1b}=E_{\rm nuc}+\frac12{\rm Tr}D(h+F)$. The rest has integrand $\sum_{lk}(\phi_l\cdot v_k)^2/[(\omega-w_l)(\omega-\epsilon_k)]$. If both poles of a term are enclosed, the residues $1/(w_l-\epsilon_k)$ and $1/(\epsilon_k-w_l)$ cancel; if neither is, there is none. What remains is $A+B$ with
\begin{equation}
A=\sum_{l\,\rm occ}\phi_l^T\Sigma^>(w_l)\phi_l,\qquad B=-\sum_{l\,\rm empty}\phi_l^T\Sigma^<(w_l)\phi_l .
\end{equation}
For the uncompressed $\Sigma[G]$, Eq.~(\ref{se}) gives $B=\sum(ci|ja)[2(ci|ja)-(cj|ia)]/(w_i+w_j-w_a-w_c)$ and its particle form gives $A=\sum(la|bi)[2(la|bi)-(lb|ai)]/(w_l+w_i-w_a-w_b)$. Renaming $c,i,j,a\to a,l,i,b$ in $B$ and using the symmetry of real integrals turns it into $A$. After compression both are reduced in magnitude, by the argument for (\ref{order}), and in general by different amounts. The energy is then a matter of convention; here $E=E_{1b}+2A$ with the unshifted compressed self-energy, which differs from $E_{1b}+A+B$ by $A-B$. Neither is the Galitskii--Migdal value of the fixed-point $G$: the step $\omega G=1+FG+\Sigma G$ holds for the self-energy in the Dyson equation, so that value is $E_{1b}+A+B$ evaluated with the shifted poles $\theta-\lambda$. All $A$ and $B$ quoted below use the unshifted poles.

\section{Carbon dioxide}

The example is linear CO$_2$ with C--O distance 1.16~\AA{} in the STO-3G basis, $N=15$, $n_{\rm occ}=11$, small enough that the uncompressed $H$ can be diagonalized. It measures compression error; the basis is too small to predict the measured ionization energy of roughly 14~eV. The Hartree--Fock HOMO and LUMO lie at $-10.72$ and $8.97$~eV. The first self-energy has $11^2\cdot4=484$ hole poles from $-1145.97$~eV up to $2(-10.7207)-8.9737=-30.42$~eV, and $4^2\cdot11=176$ particle poles from $2(8.9737)+10.7207=28.67$~eV up to $629.65$~eV. The dimension is $15+484+176=675$ with $11+484=495$ occupied and 180 empty poles, so a second uncompressed cycle that keeps every eigenvalue of $H$ would list $495^2\cdot180+180^2\cdot495=60\,142\,500$ poles. Many of these eigenvalues carry no orbital weight because of the symmetry of the molecule; with degenerate poles merged and uncoupled ones dropped, $G$ has 422 poles and the next list about 14 million.

With $F$ fixed at Hartree--Fock and $\lambda=0$ the results are, with energies in eV and $\delta D$ the Frobenius norm of $D$ minus the uncompressed $D$:
\begin{equation*}
\begin{array}{cccccc}
b&\text{dim}&E_{\rm MP2}&\text{IP}&N_e&\delta D\\
1&45&-4.936&9.600&21.972&0.054\\
2&75&-5.218&9.331&21.987&0.028\\
3&105&-5.388&9.284&21.979&0.017\\
4&135&-5.422&9.130&21.990&0.004\\
\text{full}&675&-5.429&9.055&21.995&
\end{array}
\end{equation*}
The MP2 energy is monotone as derived, recovering 90.9, 96.1, 99.3 and 99.9\% of the uncompressed value. The electron number, for which no ordering was derived, moves away from the reference between $b=2$ and $b=3$, and the uncompressed one-shot value itself misses 22 by 0.005. The full self-energy lowers the ionization energy by $10.721-9.055=1.666$~eV; $b=1$ recovers $10.721-9.600=1.121$~eV or 67\% of this, and $b=4$ recovers 1.591~eV or 95\%. The hole part of $\Sigma$ is positive in the gap and raises the HOMO, so an ionization energy that is too large points to the hole error as the larger one. A conjecture for the cause is that the moments give much weight to the deep core-hole poles, leaving the top hole pole at $-47.1$~eV for $b=1$ and $-34.3$~eV for $b=4$. A joint two-block fit of both sectors, with the same 30 poles as $b=1$, conserves four total moments instead of two, but it places 4 poles between $-30.42$ and $28.67$~eV and, split at $\mu=-0.87$~eV, misses the hole $T^{(0)}$ by 13\% of its norm.

In self-consistency with $b=1$ the dimension stays 45 for all 7 cycles, with $o=26$, $v=19$ and $26^2\cdot19+19^2\cdot26=12844+9386$ poles reduced to 30. The shift is $-3.87$~eV; a negative $\lambda$ adds electrons. The ionization energy is 9.31~eV (0.342~hartree) with weight $|\phi|^2=0.94$, and
\begin{equation*}
E=E_{1b}+2A=-5032.2267-9.8327=-5042.059\ \text{eV}\quad(-185.2923\ \text{hartree}),
\end{equation*}
which is 6.19~eV below the Hartree--Fock $-5035.867$~eV. With $b=2$ the dimension stays 75 for 8 cycles, $57154+47396$ poles are reduced to 60, $\lambda=-1.77$~eV, the ionization energy is 9.02~eV (0.331~hartree) and $E=-5031.258-10.649=-5041.907$~eV. The total energy rises by 0.152~eV, since $E_{1b}$ rises by 0.969~eV while $2A$ falls by 0.816~eV; the ordering (\ref{order}) compares compressions of one fixed $\Sigma$ and does not extend to fixed points with different $G$. The numerical check below tests the derived relations, and for $b=1$ an independent implementation of auxiliary second-order Green's function theory gives $E_{1b}$, $E$ and the two frontier poles of $G$ within $1.3\times10^{-7}$~eV in this run; the program asserts agreement to $2\times10^{-5}$~hartree.

\section{Choosing the number of blocks}

The pole count $o^2v+v^2o$ grows as $(Nb)^3$ for large $b$; from $b=1$ to $b=2$ it rises here by a factor $104550/22230=4.7$. The cost grows faster, since the work per pole in the recurrence also increases with $b$. The last integral transformation costs $N^2$ operations per pole, so at fixed $b$ a cycle scales as $N^5$.

Convergence should be judged on the quantity wanted. A converged MP2 energy tests the particle sector alone: at $b=3$ it lacks 0.04~eV while the ionization energy is 0.23~eV above its uncompressed value. The self-consistent change of 0.29~eV from $b=1$ to $b=2$ shows that this ionization energy is not yet converged at $b=1$.

Two diagnostics need no larger calculation. The difference $A-B$ vanishes without compression; it is $-4.916+4.390=-0.53$~eV at $b=1$ and $-5.325+5.094=-0.23$~eV at $b=2$, which is the difference between $E_{1b}+2A$ and $E_{1b}+A+B$. Compression reduces both $|A|$ and $|B|$, so their errors partly cancel in the difference and $|A-B|$ is only a lower bound on the larger of them: at $b=1$, $A$ and $B$ miss the uncompressed value by 0.76 and 1.29~eV, at $b=2$ by 0.40 and 0.63~eV. At $b=1$, $A$ and $B$ are 87\% and 77\% of their common uncompressed value $-5.677$~eV, which again shows the hole sector as the less converged. The shift $\lambda$ gives the displacement of the first moments, $\lambda T^{(0)}$. Small values of the two diagnostics do not prove convergence: in a particle--hole symmetric system both vanish at every $b$, although $A$ and $B$ still miss their uncompressed value.

Poles of $G$ near the gap are the proper target: there each sector of a fixed, unshifted $\Sigma$ approaches its uncompressed value monotonically by (\ref{order}), although the sum, and with it the pole position, is not bounded by it. Satellite positions are not: a compressed pole is a weighted mean of original poles and in general coincides with none of them. When the gap between levels $m$ and $m+1$ closes, the count $n_{\rm occ}+Nb$ and the continuity of $N_e(\lambda)$ can both fail. In a small basis, raising $b$ until blocks lose rank reduces the dimension below $N(1+2b)$, and the block vector can no longer be mixed across cycles of different rank.

\section*{Output of the numerical check}
The listing of the program is left out; the values it computed are these.
\begin{verbatim}
model b=1: error decay exponent 2.9992
model b=2: error decay exponent 4.9988
deflation model N=4 K=10 b=4: 10 poles kept, exact
symmetric model, gap (-1,1): joint 3-pole fit, min|pole| = 0.000000
CO2 r(CO) = 1.16 A, N = 15, n_occ = 11, E_HF = -5035.8669 eV
HF HOMO -10.7207 eV, LUMO 8.9737 eV, mu -0.8735 eV
hole poles 484, range -1145.97 to -30.42 eV
particle poles 176, range 28.67 to 629.65 eV
uncompressed dim 675 (occ 495, vir 180); next cycle poles 60142500
exact one-shot: E_MP2 -5.42890 eV, IP 9.0545 eV, N_e 21.99492
one-shot b=1: dim 45, E_MP2 -4.93563 eV (90.91 %), IP 9.5997 eV
   N_e 21.97176, |D-D_exact| 5.43e-02, top hole pole -47.13 eV, lowest particle pole 40.38 eV
one-shot b=2: dim 75, E_MP2 -5.21755 eV (96.11 %), IP 9.3313 eV
   N_e 21.98746, |D-D_exact| 2.75e-02, top hole pole -41.07 eV, lowest particle pole 36.86 eV
one-shot b=3: dim 105, E_MP2 -5.38829 eV (99.25 %), IP 9.2840 eV
   N_e 21.97924, |D-D_exact| 1.71e-02, top hole pole -39.14 eV, lowest particle pole 32.68 eV
one-shot b=4: dim 135, E_MP2 -5.42239 eV (99.88 %), IP 9.1301 eV
   N_e 21.99045, |D-D_exact| 4.21e-03, top hole pole -34.27 eV, lowest particle pole 30.35 eV
joint 2-block fit: 4 poles in the Sigma gap, relative error of hole T(0) 0.1341
self-consistent b=1: cycles 7, dim 45, occupied poles of G 26
   poles per cycle before compression 12844 + 9386, after 30
   shift lam -3.8655 eV, IP 9.3062 eV (0.34200 Ha), weight 0.9396
   lowest attachment pole 10.0083 eV, weight 0.9653
   A -4.9163 eV, B -4.3900 eV, uncompressed A=B -5.6774 eV
   E_1b -5032.2267 eV, E_2b -9.8327 eV, E - E_HF -6.1925 eV
   E_tot -5042.0594 eV (-185.292265 Ha)
self-consistent b=2: cycles 8, dim 75, occupied poles of G 41
   poles per cycle before compression 57154 + 47396, after 60
   shift lam -1.7699 eV, IP 9.0185 eV (0.33142 Ha), weight 0.9240
   lowest attachment pole 9.8740 eV, weight 0.9543
   A -5.3245 eV, B -5.0937 eV, uncompressed A=B -5.7222 eV
   E_1b -5031.2581 eV, E_2b -10.6491 eV, E - E_HF -6.0403 eV
   E_tot -5041.9072 eV (-185.286673 Ha)
PySCF AGF2 (b=1): E_tot -5042.0594 eV, IP 9.3062 eV, largest deviation 1.3e-07 eV
tests ok
\end{verbatim}
